# The half-filled Hubbard dimer: exact and one-shot second-order self-energy

## Problem

Two equivalent sites share two electrons, with the Hamiltonian

\[
H=-t\sum_{s}\left(c^\dagger_{1s}c_{2s}+c^\dagger_{2s}c_{1s}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,
\]

where \(U\) is real and the temperature is zero. The bonding orbital \(b=(1+2)/\sqrt2\) has hopping energy \(-t\), and the antibonding orbital \(a=(1-2)/\sqrt2\) has \(+t\). Let \(w\) be the frequency measured from \(U/2\). The self-energy of the bonding orbital is defined by

\[
G_b^{-1}(w)=w+\frac U2+t-\Sigma_b(w). \tag{1}
\]

Find the exact \(\Sigma_b(w)\). How does it compare with one-shot second order, meaning the Hartree term plus the second-order diagram, evaluated once with the propagators of the spin-restricted Hartree-Fock solution that has equal charge on the two sites?

## A tempting solution

**The ground state.** Reflection exchanges the sites, so even and odd states do not mix. The even states with one electron of each spin are spanned by \(|bb\rangle=b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle\) and \(|aa\rangle=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle\). Let \(D_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle\) and \(X=(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{1\downarrow})|0\rangle\). Multiplying out the orbitals gives

\[
|bb\rangle=\tfrac12(D_1+D_2+X),\qquad |aa\rangle=\tfrac12(D_1+D_2-X).
\]

The interaction acts on \(D_1\) and \(D_2\) alone, so each of its matrix elements in this basis is \(U(\tfrac14+\tfrac14)=U/2\). Hence

\[
H=\frac U2+M,\qquad M=\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix},\qquad M^2=R^2,\qquad R=\sqrt{4t^2+\frac{U^2}{4}} .
\]

The lower energy is \(E_0=U/2-R\). The projector on its eigenvector is \(\tfrac12(1-M/R)\), whose diagonal elements are the weights of \(|bb\rangle\) and \(|aa\rangle\):

\[
\alpha^2=\frac12\left(1+\frac{2t}{R}\right),\qquad \beta^2=\frac12\left(1-\frac{2t}{R}\right).
\]

The remaining two-electron states have energy 0 (triplet) or \(U\) (odd singlet). Both lie above \(E_0\), because \(R>|U|/2\). With \(K=H-\tfrac U2N\), this state has energy \(-U/2-R\). The lowest values for other particle numbers are 0 for \(N=0,4\) and \(-t-U/2\) for \(N=1,3\), which are higher because \(R>|U|/2\) and \(R>t\). The chemical potential \(U/2\) therefore selects the two-electron state.

**The propagators.** Removing a \(b\uparrow\) electron is possible only from the \(|bb\rangle\) part. It leaves one electron of energy \(-t\), so the pole is at \(E_0+t-U/2=t-R\). Adding a \(b\uparrow\) electron is possible only to the \(|aa\rangle\) part. Three electrons on two sites always make one doubly occupied site, so their interaction energy is \(U\). The new state has energy \(U+2t-t=U+t\), and the pole is at \(U+t-E_0-U/2=t+R\). Thus

\[
G_b(w)=\frac{\alpha^2}{w-t+R}+\frac{\beta^2}{w-t-R}. \tag{2}
\]

For the antibonding orbital, removal from \(|aa\rangle\) leaves energy \(+t\), and addition to \(|bb\rangle\) gives energy \(U-t\). The poles are at \(-t-R\) and \(R-t\):

\[
G_a(w)=\frac{\beta^2}{w+t+R}+\frac{\alpha^2}{w+t-R}. \tag{3}
\]

**The diagram.** In imaginary time, with \(G_{ij}(\tau)=-\langle T c_i(\tau)c_j^\dagger(0)\rangle\), the second-order diagram is

\[
\Sigma^{(2)}_{ij}(\tau)=-U^2\,G_{ij}(\tau)^2\,G_{ji}(-\tau). \tag{4}
\]

(This formula is derived below.) The exact propagators are known, so it seems wasteful to insert approximate ones. An addition pole \(\varepsilon>0\) of weight \(p\) contributes \(-p\,e^{-\varepsilon\tau}\) for \(\tau>0\); a removal pole \(\varepsilon<0\) contributes \(+p\,e^{-\varepsilon\tau}\) for \(\tau<0\). With \(s=|\tau|\), define

\[
A=\alpha^2e^{-(R-t)s},\qquad B=\beta^2e^{-(R+t)s}.
\]

For positive time, \(G_a=-A\) and \(G_b=-B\); for negative time, \(G_b=A\) and \(G_a=B\). The site elements are \(G_{11}=(G_b+G_a)/2\) and \(G_{12}=(G_b-G_a)/2\). Therefore

\[
\begin{aligned}
\tau>0:&\quad G_{11}=-\tfrac12(A+B),\quad G_{12}=\tfrac12(A-B),\\
\tau<0:&\quad G_{11}=\tfrac12(A+B),\quad\;\;\; G_{12}=\tfrac12(A-B).
\end{aligned}
\]

Inserting these in (4) gives

\[
\begin{aligned}
\tau>0:&\quad \Sigma^{(2)}_{11}=-\tfrac{U^2}{8}(A+B)^3,\quad \Sigma^{(2)}_{12}=-\tfrac{U^2}{8}(A-B)^3,\\
\tau<0:&\quad \Sigma^{(2)}_{11}=+\tfrac{U^2}{8}(A+B)^3,\quad \Sigma^{(2)}_{12}=-\tfrac{U^2}{8}(A-B)^3.
\end{aligned} \tag{5}
\]

The bonding element is \(\Sigma_{11}+\Sigma_{12}\):

\[
\Sigma^{(2)}_b=-\tfrac{U^2}{4}(A^3+3AB^2)\ \ (\tau>0),\qquad
\Sigma^{(2)}_b=+\tfrac{U^2}{4}(3A^2B+B^3)\ \ (\tau<0). \tag{6}
\]

Each exponential becomes a pole, by the same rule as for \(G\):

\[
\Sigma^{(2)}_b(w)=\frac{U^2}{4}\left[\frac{\alpha^6}{w-3R+3t}+\frac{3\alpha^2\beta^4}{w-3R-t}+\frac{3\alpha^4\beta^2}{w+3R-t}+\frac{\beta^6}{w+3R+3t}\right]. \tag{7}
\]

The tempting conclusion is that \(U/2\) plus (7) is the exact answer, and that one-shot second order, built from cruder propagators, is an approximation to it.

## Where it fails

Equations (2) and (3) are exact, and (7) is the correct value of the diagram with exact propagators. The fault is the identification of this one diagram with the whole correlation part of the self-energy. An expansion in exact propagators contains further diagrams of higher order, and nothing in the argument permits dropping them.

Equation (2) already exposes the error. For \(U\neq0\), \(G_b\) is a sum of two poles with positive weights, so it has one zero. By (1), \(\Sigma_b\) has a pole where \(G_b\) vanishes and nowhere else. The exact \(\Sigma_b\) therefore has one pole, whereas (7) has four.

The verdict on one-shot second order falls too. Cruder propagators in a truncated series need not give a worse sum, so the comparison has to be calculated.

## The right solution

**Exact self-energy.** No diagram is needed: invert (2). Over a common denominator, its numerator is

\[
\alpha^2(w-t-R)+\beta^2(w-t+R)=(w-t)-R(\alpha^2-\beta^2)=w-3t,
\]

because \(\alpha^2+\beta^2=1\) and \(R(\alpha^2-\beta^2)=2t\). The denominator is

\[
(w-t)^2-R^2=(w-t)^2-4t^2-\frac{U^2}{4}=(w+t)(w-3t)-\frac{U^2}{4}.
\]

Dividing the denominator by the numerator,

\[
G_b^{-1}(w)=w+t-\frac{U^2/4}{w-3t}.
\]

Comparison with (1) gives

\[
\boxed{\;\Sigma_b(w)=\frac U2+\frac{U^2/4}{w-3t}\;} \tag{8}
\]

For the other orbital, (2) and (3) show that \(G_a(w)=-G_b(-w)\). Hence \(G_a^{-1}(w)=w-t-(U^2/4)/(w+3t)\), and \(\Sigma_a(w)=U/2+(U^2/4)/(w+3t)\).

**Origin of the second-order diagram.** Apart from a constant, \(K\) is the hopping plus \(U\sum_i(n_{i\uparrow}-\tfrac12)(n_{i\downarrow}-\tfrac12)\). Let \(h\) be the hopping matrix and \(A_i=(n_{i\downarrow}-\tfrac12)c_{i\uparrow}\). Then

\[
[c_{i\uparrow},K]=\sum_k h_{ik}c_{k\uparrow}+UA_i .
\]

Write \(\langle\langle X;Y\rangle\rangle\) for the frequency transform of \(-\langle TX(\tau)Y(0)\rangle\), with \(X\) and \(Y\) fermionic. Its sum over eigenstates has denominators \(w\mp(E_n-E_0)\), with energies of \(K\). Multiplying by \(w\) and splitting off the denominators gives

\[
w\langle\langle X;Y\rangle\rangle=\langle\{X,Y\}\rangle+\langle\langle[X,K];Y\rangle\rangle=\langle\{X,Y\}\rangle+\langle\langle X;[K,Y]\rangle\rangle .
\]

Apply the first form to \(\langle\langle c;c^\dagger\rangle\rangle=G\) and the second to \(\langle\langle A;c^\dagger\rangle\rangle\):

\[
(w-h)G=1+U\langle\langle A;c^\dagger\rangle\rangle,\qquad
\langle\langle A;c^\dagger\rangle\rangle(w-h)=U\langle\langle A;A^\dagger\rangle\rangle .
\]

The second equation has no constant term because \(\langle\{A_i,c_j^\dagger\}\rangle=\delta_{ij}\langle n_{i\downarrow}-\tfrac12\rangle=0\): the sites are equivalent and each spin has one electron. With \(G_0=(w-h)^{-1}\),

\[
G=G_0+U^2G_0\langle\langle A;A^\dagger\rangle\rangle G_0 .
\]

Dyson's equation reads \(G=G_0+G_0(\Sigma-\tfrac U2)G_0+\dots\), where the omitted terms are of second order in \(\Sigma-U/2\) and hence of order \(U^4\). To order \(U^2\), therefore, \(\Sigma-U/2=U^2\langle\langle A;A^\dagger\rangle\rangle_0\), evaluated in the ground state of the hopping alone.

Wick's theorem separates the spins there. The spin-up factor, with the minus sign of the definition, is \(G_{ij}(\tau)\). For \(\tau>0\) the spin-down factor is

\[
\langle c_i^\dagger(\tau)c_j(0)\rangle\langle c_i(\tau)c_j^\dagger(0)\rangle=G_{ji}(-\tau)\left[-G_{ij}(\tau)\right],
\]

and exchanging the operators gives the same form for \(\tau<0\). The product is (4).

**One-shot evaluation.** In the site-symmetric Hartree-Fock solution both electrons occupy \(b\), which has weight \(\tfrac12\) on each site. This solution is self-consistent for every \(U\), but it is the lowest spin-restricted one only for \(U\ge-2t\). With both electrons in \(\cos\theta\,|1\rangle+\sin\theta\,|2\rangle\) and \(x=\sin2\theta\), the energy is \(-2tx+U(1-x^2/2)\). Its minimum lies at \(x=1\) for \(U\ge-2t\), and at \(x=2t/|U|<1\), with unequal site charges, for \(U<-2t\). The symmetric solution \(x=1\) is used here. The opposite-spin density is \(\tfrac12\), the Hartree term is \(U/2\), and the interaction gives no exchange term between equal spins. Both levels shift by \(U/2\), so they lie at \(w=\mp t\), and the Hartree-Fock propagator is the \(G_0\) above. Its removal pole belongs to \(b\) and its addition pole to \(a\), each with weight 1.

This is the previous calculation with \(A=e^{-ts}\) and \(B=0\). Equation (6) becomes

\[
\Sigma_b^{(2)}(\tau>0)=-\frac{U^2}{4}e^{-3t\tau},\qquad \Sigma_b^{(2)}(\tau<0)=0,
\]

so \(\Sigma_b^{(2)}(w)=(U^2/4)/(w-3t)\). Adding the Hartree term reproduces (8) for every \(U\). From (5), \(\Sigma_{11}-\Sigma_{12}\) likewise gives \((U^2/4)/(w+3t)\), the exact antibonding result. One-shot second order on the site-symmetric solution is exact here. The statement does not cover the charge-imbalanced solution that lies lower for \(U<-2t\): its Hartree term differs between the sites, whereas the exact self-energy tends to \(U/2\) on both sites at large \(|w|\).

## What the result means

The pole at \(3t\) is the Hartree-Fock energy of two antibonding particles and one bonding hole, \(2t-(-t)\).

At fixed \(w\neq3t\), (8) is a polynomial of degree two in \(U\), and \(G_0\) does not depend on \(U\). In the expansion with Hartree-Fock propagators, the contributions of each order above the second therefore sum to zero. This does not make \(G\) a second-order quantity: Dyson's equation turns (8) into poles at \(t\pm R\), which contain all even powers of \(U\).

Dressing the lines spoils the cancellation. For small \(U\), \(R\approx2t+U^2/(16t)\) and \(\beta^2=(R-2t)/(2R)\approx U^2/(64t^2)\). In (7), to first order in \(\beta^2\), the first weight is \(1-3\beta^2\), the third is \(3\beta^2\), and the other two vanish. The first pole moves to \(3t+3U^2/(16t)\), and the third lies near \(-5t\). The error of (7) is then

\[
\frac{U^2}{4}\left[\frac{3U^2}{16t(w-3t)^2}-\frac{3U^2}{64t^2}\left(\frac1{w-3t}-\frac1{w+5t}\right)\right]
=\frac{3U^4(11t-w)}{64t\,(w-3t)^2(w+5t)}
\]

to leading order. Diagrams beyond the second-order one must cancel it in an expansion in exact propagators.

As \(t\to0^+\), (8) tends to \(U/2+U^2/(4w)\), and the removal and addition poles \(t\mp R\) of \(G_b\) tend to \(w=-|U|/2\) and \(w=+|U|/2\). For \(U>0\) these are the removal and addition energies of an isolated site holding one electron. For \(U<0\) the ground state tends to \((D_1+D_2)/\sqrt2\), and they are the energies of removal from a doubly occupied site and of addition to an empty one. The derivation uses equivalent sites, two electrons and zero temperature. If any of these is changed, the equality is no longer established by this argument.

## Numbers for \(t=1\), \(U=4\)

Energies are in units of \(t\). Here \(R=\sqrt{4+4}=2.828\) and \(E_0=2-2.828=-0.828\). The weights are \(\alpha^2=0.854\) and \(\beta^2=0.146\). The bonding propagator has its removal pole at \(1-2.828=-1.828\) and its addition pole at \(1+2.828=3.828\).

The lowest addition energy belongs to the antibonding orbital, at \(R-t=1.828\). The exact gap is therefore \(2(R-t)=3.657\), against \(2t=2\) in Hartree-Fock. At \(w=0\), \(\Sigma_b=2+4/(-3)=0.667\).

At \(w=i\), the correlation part is

\[
\Sigma_b-\frac U2=\frac{4}{i-3}=\frac{4(-3-i)}{10}=-1.2-0.4\,i .
\]

Exact diagonalization and the one-shot diagram, computed separately, both give this value. The diagram with exact propagators gives \(-0.293-0.105\,i\). The difference has magnitude 0.954, about three quarters of the magnitude of the exact correlation part. At weak coupling, doubling \(U\) from 0.1 to 0.2 multiplies this error by 15.95, close to the factor \(2^4=16\) of the leading \(U^4\) term.

## Numbers as computed

```
Energies in units of t; w is measured from U/2
hopping t: 1.0000 t
interaction U: 4.0000 t
R = sqrt(4t^2 + U^2/4): 2.8284 t
ground energy E0 (diagonalization): -0.8284 t
Hartree term: 2.0000 t
Hartree-Fock bonding level, w: -1.0000 t
Hartree-Fock antibonding level, w: 1.0000 t
bonding removal pole, w: -1.8284 t
bonding removal weight: 0.8536 (no unit)
bonding addition pole, w: 3.8284 t
bonding addition weight: 0.1464 (no unit)
exact gap: 3.6569 t
Hartree-Fock gap: 2.0000 t
pole of Sigma_b, w = 3t: 3.0000 t
strength of that pole, U^2/4: 4.0000 t^2
exact Sigma_b at w = 0: 0.6667 t
Correlation part Sigma_b - U/2 at w = i t:
  exact: -1.2000-0.4000j t
  one-shot second order: -1.2000-0.4000j t
  second order with exact G: -0.2927-0.1050j t
  size of dressing error: 0.9541 t
dressing error ratio, U = 0.2t over U = 0.1t: 15.9538 (no unit)
largest error, exact against formula: 5e-14 (units of input)
largest error, one-shot against formula: 3e-12 (units of input)
```
